# Reversed Density Gradients and Indistinguishable Oxide Stacks in Born X-ray Reflectivity, part 2

Can X-ray reflectivity confuse two different films? The test case is a pair of two-layer oxide stacks on ruthenium. Depth $z$ increases into the sample, $\rho(z)$ is the effective electron density (zero in vacuum, $\rho_s$ in the substrate), $q$ is the momentum transfer and $r_e$ the classical electron radius. Lengths are in nm, densities in electrons per nm$^3$. The field amplitude $\psi$ obeys the wave equation
$$\psi''+\left[\frac{q^2}{4}-4\pi r_e\rho(z)\right]\psi=0. \tag{1}$$
For weak scattering, the Born approximation gives the reflected amplitude $r$ and reflectivity $R$:
$$F(q)=\int\rho'(z)e^{iqz}dz, \tag{3}$$
$$r=\frac{4\pi r_eF}{q^2},\qquad R=|r|^2=\left(\frac{4\pi r_e}{q^2}\right)^2|F(q)|^2. \tag{4}$$
A thick substrate reflects totally below
$$q_c=\sqrt{16\pi r_e\rho_s}. \tag{5}$$

For real density, a profile and its reverse have the same Born $R$. With $L$ any fixed length, the reverse is
$$\rho_{\rm rev}(z)=\int_{-\infty}^{z}\rho'(L-s)\,ds=\int_{L-z}^{\infty}\rho'(u)\,du=\rho_s-\rho(L-z). \tag{9}$$
Reversing the layer order without taking complements $\rho_s-\rho$ generally changes $R$. So does absorption (refractive index $1-\delta+i\beta$) if the density steps differ in phase.

Let the upper layer have density $a$ and thickness $d_1$, the lower one $b$ and $d_2$. The steps are $s_1=a$, $s_2=b-a$, $s_3=\rho_s-b$. Gaussian interfaces of equal width $\sigma$ each contribute an amplitude factor $e^{-q^2\sigma^2/2}$, so $|F|^2=e^{-q^2\sigma^2}B(q)$ with
$$B=s_1^2+s_2^2+s_3^2+2s_1s_2\cos(qd_1)+2s_2s_3\cos(qd_2)+2s_1s_3\cos[q(d_1+d_2)]. \tag{12}$$
If
$$a+b=\rho_s, \tag{11}$$
exchanging the thicknesses leaves the Born $R$ unchanged.

Two curves are compared by the misfit
$$M=\frac{\|q^4(R_1-R_2)\|}{\|q^4R_1\|}, \tag{10}$$
where the norm is the root of the sum of squares over 251 points from $q=1.0$ to 6.0 nm$^{-1}$.

The closing list of values also covers two earlier checks. A graded profile was compared with its reverse using (1), and with (4) by quadrature, with $r_e$ in (1) multiplied by $10^{-3}$. Complements were also computed for oxides on silicon.

**Q.** Name the materials.

**A.** TiO$_2$ over Ta$_2$O$_5$ on ruthenium. I choose these densities:

| Material | Electrons per nm$^3$ | g/cm$^3$ |
|---|---:|---:|
| TiO$_2$ | 1200 | 4.19 |
| Ta$_2$O$_5$ | 2050 | 8.09 |
| Ru | 3250 | 12.40 |

The second column satisfies $1200+2050=3250$. The third is the mass density it implies if each atom counts with all its electrons. The two stacks are:

- A: 4.0 nm TiO$_2$ over 7.0 nm Ta$_2$O$_5$ on Ru.
- B: 7.0 nm TiO$_2$ over 4.0 nm Ta$_2$O$_5$ on Ru.

All interface widths are 0.30 nm. These are two different objects: at a depth of 5.5 nm, A contains Ta$_2$O$_5$ and B contains TiO$_2$.

**Q.** Work out one point by hand.

**A.** Take $q=1.0$ nm$^{-1}$. The steps are 1200, 850 and 1200 nm$^{-3}$. In units of $10^6$ nm$^{-6}$, the squares add up to $1.440+0.7225+1.440=3.6025$. The coefficient of each middle cosine is $2(1.2)(0.85)=2.04$, and that of the last is $2(1.2)^2=2.88$. For A,
$$B=3.6025+2.04[\cos4+\cos7]+2.88\cos11 .$$
The cosines are $-0.6536$, $0.7539$ and $0.0044$, so $B=3.82$. For B the bracket reads $\cos7+\cos4$, with the same sum.

The roughness factor is $e^{-0.09}=0.914$. With $r_e=2.818\times10^{-6}$ nm, the prefactor $(4\pi r_e/q^2)^2$ is $1.254\times10^{-9}$ nm$^6$. Therefore
$$R=(1.254\times10^{-9})(0.914)(3.82\times10^6)=4.38\times10^{-3}$$
for both stacks. Over the whole range of $q$ their Born misfit is $6\times10^{-16}$, which is rounding error.

**Q.** Perhaps this measurement is simply insensitive to thickness.

**A.** It is sensitive. In the same Born model, making the top layer of A thicker by 0.1 nm gives a misfit of 11.1 %. Exchanging the thicknesses moves the buried oxide interface by 3 nm and gives none. The false reversal, with 7.0 nm Ta$_2$O$_5$ over 4.0 nm TiO$_2$, gives 174.7 % relative to A. A misfit above 100 % is possible because the difference is divided by the norm of the first curve alone.

**Q.** Nature does not use the Born approximation. What happens when you solve the wave equation?

**A.** The degeneracy is lifted. These are the reflectivities at four points:

| $q$ (nm$^{-1}$) | Born, A and B | Wave, A | Wave, B |
|---:|---:|---:|---:|
| 1.0 | $4.38\times10^{-3}$ | $3.65\times10^{-3}$ | $6.79\times10^{-4}$ |
| 2.0 | $3.85\times10^{-5}$ | $1.72\times10^{-4}$ | $1.49\times10^{-4}$ |
| 3.0 | $2.87\times10^{-5}$ | $4.36\times10^{-5}$ | $4.03\times10^{-5}$ |
| 4.0 | $2.98\times10^{-6}$ | $3.15\times10^{-6}$ | $3.04\times10^{-6}$ |

The wave values come from slices 0.02 nm thick, which lower them by about 0.03 % at 3.0 nm$^{-1}$; the converged entries in that row are $4.37\times10^{-5}$ and $4.04\times10^{-5}$. At 1.0 nm$^{-1}$ the stacks differ by a factor of 5.4. At 4.0 nm$^{-1}$ they differ by 3.4 % of A's value. Over the whole range the misfit is 17.9 %. So the statement that the two stacks cannot be told apart is true of a Born analysis, and not of the full reflectivity.

**Q.** A factor of five is no small correction. What causes it?

**A.** Refraction. The critical value for Ru is $q_c=0.678$ nm$^{-1}$, so at $q=1.0$ nm$^{-1}$ the ratio $(q_c/q)^2$ is 0.46, which is hardly weak scattering. Define twice the wavenumber in layer $j$,
$$Q_j=\sqrt{q^2-16\pi r_e\rho_j}.$$
Keep one reflection at each interface, but use these wavenumbers. The phase of a layer becomes $Q_jd$ instead of $qd$. The Fresnel amplitude of an interface becomes
$$\frac{Q_j-Q_{j+1}}{Q_j+Q_{j+1}}=\frac{16\pi r_es}{(Q_j+Q_{j+1})^2}, \tag{13}$$
where $s=\rho_{j+1}-\rho_j$, because $Q_j^2-Q_{j+1}^2=16\pi r_es$. Compared with the Born amplitude $4\pi r_es/q^2$, the step $s$ is multiplied by $4q^2/(Q_j+Q_{j+1})^2$.

At $q=1.0$ nm$^{-1}$ the values of $Q$ in TiO$_2$, Ta$_2$O$_5$ and Ru are 0.911, 0.842 and 0.735 nm$^{-1}$. The steps 1200, 850 and 1200 nm$^{-3}$ then act like 1314, 1106 and 1930 nm$^{-3}$. The outer two are no longer equal, which breaks the exchange symmetry. The phases break it as well, because each layer now has its own wavenumber. Neither change alone explains the factor of five: at this $q$ the ratio of A to B is about 1.3 with only the steps altered, and 0.9 with only the phases altered. The two must act together.

**Q.** Does that reproduce the factor?

**A.** Nearly. For A the phases are $4(0.911)=3.64$ and $7(0.842)=5.90$ rad. For B they are $7(0.911)=6.38$ and $4(0.842)=3.37$ rad. Put these phases and the altered steps into (12). The result is $B\approx3.04\times10^6$ nm$^{-6}$ for stack A and $0.60\times10^6$ nm$^{-6}$ for stack B, a ratio of 5.1 against 5.4 from the wave equation. The remaining gap comes from roughness: if each amplitude carries its own factor $e^{-Q_jQ_{j+1}\sigma^2/2}$, the single-reflection ratio becomes 5.4.

The same picture explains why Born is too low by a factor of 4.5 for A at $q=2.0$ nm$^{-1}$. There the Born sum is $0.70\times10^6$ nm$^{-6}$, much less than the sum of squares, $3.60\times10^6$, because the terms nearly cancel. With refracted phases and steps it becomes $3.06\times10^6$ nm$^{-6}$, larger by a factor of 4.3.

**Q.** You left out waves that bounce several times. How do you know they are not responsible?

**A.** A wave that bounces three times carries a product of three small amplitudes. Relative to a single reflection it is smaller by a product of two. At $q=1.0$ nm$^{-1}$ the Born amplitude of a 1200 nm$^{-3}$ step is $(3.54\times10^{-5})(1200)=0.042$, whose square is 0.002; with refraction the largest squared amplitude, at the substrate, is 0.005. Losses in transmission are of the same order. For sharp interfaces at this $q$, keeping all reflections changes the reflectivity of either stack by 0.2 %.

Over the whole range, the single-reflection model with refracted wavenumbers gives a misfit of 17.9 % between A and B, the same as the full solution to the digits shown. In that calculation the roughness factor of each amplitude was taken as $e^{-Q_jQ_{j+1}\sigma^2/2}$. This is a modelling choice, which returns to the Born factor when both wavenumbers equal $q$.

**Q.** How fast does the difference fade as scattering gets weaker?

**A.** In proportion to the scattering strength, to leading order. Expanding $Q_j$ in $r_e$ gives the phase
$$Q_jd\approx qd-\frac{8\pi r_e\rho_jd}{q}.$$
From the same expansion, $Q_j+Q_{j+1}\approx2q[1-4\pi r_e(\rho_j+\rho_{j+1})/q^2]$, so the factor on the step is
$$\frac{4q^2}{(Q_j+Q_{j+1})^2}\approx1+\frac{8\pi r_e(\rho_j+\rho_{j+1})}{q^2}.$$
Both corrections are linear in $r_e$, and they fall differently on A and B. For instance, the sum of $\rho_jd$ is $1200(4)+2050(7)=19150$ nm$^{-2}$ in A and $1200(7)+2050(4)=16600$ nm$^{-2}$ in B.

As a test, $r_e$ in the wave equation was multiplied by 0.01 and then by 0.02. The misfit between A and B grew by a factor of 2.005. A linear law predicts 2, and a quadratic law would have given 4.

**Q.** An experimenter who believes in B will not keep its thicknesses fixed. He will adjust them until the curve fits.

**A.** Then let him. Take the full-wave curve of A as the data. Start from B, and adjust its two thicknesses and an overall intensity scale, using the wave equation and the weight $q^4$. Densities and interface widths stay fixed. The fit settles at 6.87 nm TiO$_2$ over 4.11 nm Ta$_2$O$_5$, with a scale of 1.033. It remains on the wrong branch, and the misfit falls from 17.9 % to 14.2 %.

So most of the distinction survives this adjustment. With the three widths free as well, and the two film densities free within 10 %, the misfit on the wrong branch falls to 11 % or less; with wider bounds on the densities it falls to 8 % or less. A search that starts near B can thus end near B, and a second search from the exchanged thicknesses is needed to compare the two.

**Q.** What about absorption, and the electrons that tantalum fails to show near its edge?

**A.** Both can be sized in the Born model, for photons near 8 keV, with rough optical inputs. For absorption take $\beta/\delta=0.05$ in TiO$_2$, 0.06 in Ta$_2$O$_5$ and 0.08 in Ru. The ratios are similar, so the steps have similar phases, and the misfit between A and B is just 0.8 %.

For dispersion take a correction of $-5$ electrons per Ta atom. The formula unit Ta$_2$O$_5$ has $2(73)+5(8)=186$ electrons and loses 10, so its effective density becomes
$$2050\left(1-\frac{10}{186}\right)=1940\ \text{nm}^{-3}.$$
Condition (11) now fails, and the exchange of thicknesses gives a misfit of 3.2 %.

**Q.** So dispersion destroys the ambiguity?

**A.** It shifts the partner. Rule (9) still holds for the new real densities. The Born partner of A now has an upper layer of $3250-1940=1310$ nm$^{-3}$ and a lower layer of $3250-1200=2050$ nm$^{-3}$, with thicknesses 7.0 and 4.0 nm. The upper density is 9 % above the TiO$_2$ value, and the lower one is 6 % above the effective Ta$_2$O$_5$ value. Whether this partner can be rejected depends on how well the film densities are known.

**Q.** How close is all this to a real device?

**A.** TiO$_2$ and Ta$_2$O$_5$ are high-permittivity insulators, and ruthenium is an electrode metal considered for capacitors that use them. The mass densities in the table are roughly those of dense material; deposited films are often lighter. A total oxide thickness of 11 nm is on the thick side for a dense memory capacitor. Real samples may also have an oxidized ruthenium surface, which adds a layer and changes the partner; I have not sized that.

Among the effects I have sized, refraction breaks the model most: it moves the misfit between A and B from zero to 17.9 %, against 3.2 % for dispersion and 0.8 % for absorption. The margin depends on the range of $q$: above 2.0 nm$^{-1}$ the three figures are 6.4 %, 3.8 % and 0.8 %. The absorption figure is a Born one and omits attenuation along the path; in the wave equation absorption changes the curve of A by 7 % and moves the misfit between A and B from 17.9 % to 16.6 %. These are calculated figures for this example, not observations.

**Q.** Suppose I have nothing but a Born analysis. What other measurement would decide?

**A.** One that counts tantalum atoms per area, such as calibrated X-ray fluorescence. Each formula unit holds two Ta atoms and 186 electrons, so a layer of thickness $d$ contains
$$N_{\rm Ta}=\frac{2(2050)}{186}\,d .$$
This is 154 atoms per nm$^2$ for A and 88 for B. The ratio is $7/4$, the ratio of the Ta$_2$O$_5$ thicknesses. A count good to 10 % would separate them, provided that the film density is not itself uncertain by a comparable factor.

**Q.** Then my objection stands in part: the beam itself can tell A from B.

**A.** It can, through refraction, if the data are accurate enough and are analysed with the wave equation. What cannot tell them apart is the Born formula with equal interface widths and real densities that satisfy (11). An analysis that inverts that formula cannot choose between a solution and its reversal. It must report both, or say which outside knowledge removed one of them. Nor need either be exact: fitted to the wave-equation curve of A, with an adjustable intensity scale and with densities and widths fixed, the Born formula with the weight $q^4$ gives thicknesses of 4.00 and 6.69 nm, equally well in either order, instead of 4.0 and 7.0 nm. The fit is poor, with a scale of 1.19 and a misfit of 25 %, and it depends on the weight: fitting the logarithm of $R$ gives 6.91 nm for the thicker layer.

## Values computed for the example and the checks

```
classical electron radius: 2.817940e-06 nm
density TiO2: 1200 electrons/nm^3; 4.19 g/cm^3
density Ta2O5: 2050 electrons/nm^3; 8.09 g/cm^3
density Ru: 3250 electrons/nm^3; 12.40 g/cm^3
stack A TiO2, Ta2O5 thickness: 4.0, 7.0 nm
stack B TiO2, Ta2O5 thickness: 7.0, 4.0 nm
interface width: 0.30 nm
density steps s1, s2, s3: 1200, 850, 1200 electrons/nm^3
q range: 1.0 to 6.0 1/nm; points: 251
Ru critical q: 0.678 1/nm
q=1.0 1/nm, Born R: A 4.3776e-03, B 4.3776e-03
q=1.0 1/nm, wave R: A 3.6488e-03, B 6.7940e-04
q=2.0 1/nm, Born R: A 3.8534e-05, B 3.8534e-05
q=2.0 1/nm, wave R: A 1.7151e-04, B 1.4863e-04
q=3.0 1/nm, Born R: A 2.8707e-05, B 2.8707e-05
q=3.0 1/nm, wave R: A 4.3643e-05, B 4.0349e-05
q=4.0 1/nm, Born R: A 2.9764e-06, B 2.9764e-06
q=4.0 1/nm, wave R: A 3.1463e-06, B 3.0402e-06
Born misfit A/B: 5.8e-16 (dimensionless)
graded-profile reversal, scattering strength: 1.0e-03
graded-profile wave misfit: 2.04e-04 (dimensionless)
graded-profile quadrature misfit: 8.67e-04 (dimensionless)
order reversed without complements, misfit: 174.7 %
top layer of A thicker by 0.1 nm, misfit: 11.1 %
full-wave misfit A/B: 17.9 %
single-reflection refraction misfit A/B: 17.9 %
misfit ratio on doubling weak scattering: 2.005
refitted B thicknesses: 6.869, 4.113 nm
refitted intensity scale: 1.0326 (dimensionless)
full-wave misfit after refit: 14.2 %
rough beta/delta TiO2, Ta2O5, Ru: 0.05, 0.06, 0.08
absorption misfit in Born model: 0.8 %
rough dispersion correction: -5 electrons per Ta
effective Ta2O5 density: 1940 electrons/nm^3
dispersion misfit, thickness swap: 3.2 %
detuned partner densities, top and bottom: 1310, 2050 electrons/nm^3
Ta per area: A 154.3, B 88.2 atoms/nm^2
rough Si, SiO2, HfO2 densities: 699, 662, 2442 electrons/nm^3
complement on Si of SiO2: 38 electrons/nm^3
complement on Si of HfO2: -1743 electrons/nm^3
```
